# Sigma and Pi Bonding of a Linear Imide to a d0 Metal

## The bond between a d0 metal and a linear imide

Tungsten(VI) imides are used as precursors for tungsten nitride films. Their metal–nitrogen bonds are short, roughly 0.17 to 0.18 nm, and the unit W–N–R is often nearly linear. It is commonly drawn with a triple bond, although the metal, counted as d0, has no d electrons to contribute. We ask which orbitals form the three bonds, how covalent they are, and when the drawing ceases to be justified.

### Electron count and symmetry

Place the metal at the origin and nitrogen at $z=R$, with the substituent R further out on the same axis. Count the ligand as the closed-shell ion NR$^{2-}$. Nitrogen is then surrounded by eight valence electrons: one pair binds the substituent, and three pairs remain for the metal. This assignment of charge is a bookkeeping convention, not a statement about the actual charge distribution.

For a linear nitrogen, the substituent uses an $s$–$p_z$ hybrid pointing away from the metal. The remaining pairs occupy a $\sigma$ hybrid pointing towards the metal and the two orbitals $p_x$ and $p_y$.

Let $F$ be the effective one-electron Hamiltonian. If it is unchanged by a rotation through $\phi$ about $z$, orbitals with angular factors $e^{im\phi}$ obey

$$
\langle m|F|m'\rangle=e^{i(m'-m)\phi}\langle m|F|m'\rangle . \tag{1}
$$

For arbitrary $\phi$ the element vanishes unless $m=m'$. If $F$ is also unchanged by reflection in the $xz$ plane, orbitals even in $y$ cannot couple to orbitals odd in $y$. In real orbitals the pairings are then

$$
\sigma\leftrightarrow d_{z^2},\qquad
p_x\leftrightarrow d_{xz},\qquad
p_y\leftrightarrow d_{yz}. \tag{2}
$$

Metal $s$ and $p_z$ may mix into the $\sigma$ acceptor, and metal $p_x,p_y$ into the $\pi$ acceptors. The orbitals $d_{xy}$ and $d_{x^2-y^2}$ have $|m|=2$ and find no partner among the three donors. Four equal co-ligands in a square pyramid leave fourfold rotation and the vertical mirror planes, which suffice for the pairings (2). Lower symmetry can make the two $\pi$ interactions unequal.

### Overlaps from explicit orbitals

Symmetry permits the couplings but does not give their size. Gaussian orbitals allow the overlaps to be evaluated in closed form. Take

$$
\begin{aligned}
d_{xz}&=N_dxz\,e^{-ar^2}, &
d_{z^2}&=\frac{N_d}{2\sqrt3}(2z^2-x^2-y^2)e^{-ar^2},\\
p_x&=N_px\,e^{-b|\mathbf r-R\hat z|^2}, &
p_z&=N_p(z-R)e^{-b|\mathbf r-R\hat z|^2},
\end{aligned} \tag{3}
$$

with $N_d=(2048a^7/\pi^3)^{1/4}$ and $N_p=(128b^5/\pi^3)^{1/4}$. Set $p=a+b$ and $Z=bR/p$. Completing the square gives

$$
ar^2+b|\mathbf r-R\hat z|^2
=p\left[x^2+y^2+(z-Z)^2\right]+\frac{abR^2}{p}. \tag{4}
$$

The product Gaussian therefore has integral $K=(\pi/p)^{3/2}e^{-abR^2/p}$ and variance $v=1/(2p)$ in each direction. Writing $z=Z+u$, with $\langle u\rangle=\langle u^3\rangle=0$ and $\langle u^2\rangle=\langle x^2\rangle=\langle y^2\rangle=v$, we find

$$
S_\pi=N_dN_pK\langle x^2(Z+u)\rangle=N_dN_pKZv. \tag{5}
$$

For $d_{z^2}$ and $p_z$ the required average is

$$
\begin{aligned}
&\langle[2(Z+u)^2-x^2-y^2](Z-R+u)\rangle\\
&\quad=2Z^2(Z-R)+2v(Z-R)+4Zv-2v(Z-R)\\
&\quad=2Z^2(Z-R)+4Zv .
\end{aligned}
$$

Division by $2\sqrt3$ gives

$$
S_{z}=\frac{N_dN_pK}{\sqrt3}\left[Z^2(Z-R)+2Zv\right]. \tag{6}
$$

For an $s$ orbital, with $N_s=(2b/\pi)^{3/4}$, the terms in $v$ cancel and $S_s=N_dN_sKZ^2/\sqrt3$.

Choose $a=100$ nm$^{-2}$, $b=120$ nm$^{-2}$ and $R=0.170$ nm. Then $S_s=0.4079$, $S_z=-0.2525$ and $S_\pi=0.3794$ for both $\pi$ pairs. The sign of $S_z$ depends on distance. By (6) it is negative when $R^2>p/(ab)$, here for $R>0.135$ nm, where the negative lobe of $p_z$, which faces the metal, dominates the overlap. The hybrid pointing towards the metal is $(s-p_z)/\sqrt2$, so its overlap is

$$
\frac{0.4079+0.2525}{\sqrt2}=0.467 .
$$

The opposite hybrid has overlap $(0.4079-0.2525)/\sqrt2=0.110$. At this distance, hybridization thus concentrates the $\sigma$ overlap in the lone pair facing the metal. Equation (5) vanishes linearly as $R\to0$ and decays as a Gaussian, times $R$, at large $R$. The Gaussian tail belongs to the chosen functions; the pairings (2) do not depend on it.

### One donor and one acceptor

For each symmetry take an orthonormal filled donor $D$ and empty acceptor $A$, with energies $E_D<E_A$ and real coupling $\beta$. Define

$$
\bar E=\frac{E_D+E_A}{2},\qquad
\delta=\frac{E_A-E_D}{2}>0,\qquad
r=\sqrt{\delta^2+\beta^2}. \tag{7}
$$

The secular equation is $(\bar E-\delta-E)(\bar E+\delta-E)-\beta^2=0$, or $(E-\bar E)^2=\delta^2+\beta^2$. Hence

$$
E_\pm=\bar E\pm r. \tag{8}
$$

Write the lower orbital as $\psi=\cos\theta\,D+\sin\theta\,A$. Its energy is

$$
E(\theta)=\bar E-\delta\cos2\theta+\beta\sin2\theta . \tag{9}
$$

Choose the phase of $A$ so that $\beta=-|\beta|$. Setting $dE/d\theta=0$ gives $\tan2\theta=|\beta|/\delta$, and the minimum has $\cos2\theta=\delta/r$ and $\sin2\theta=|\beta|/r$. Two electrons in $\psi$ place on the acceptor the charge

$$
q=2\sin^2\theta=1-\cos2\theta=1-\frac{\delta}{r}. \tag{10}
$$

The off-diagonal density element is $P_{DA}=2\sin\theta\cos\theta=\sin2\theta$. Its square defines a covalent index,

$$
I=P_{DA}^2=\frac{\beta^2}{\delta^2+\beta^2}=q(2-q). \tag{11}
$$

For weak coupling, $q\simeq\beta^2/(2\delta^2)$ and $I\simeq\beta^2/\delta^2$: the pair remains mainly on nitrogen. At $\delta=0$ it is equally shared and $I=1$. If $\delta$ becomes negative, the pair lies mainly on the metal, and the assignment NR$^{2-}$ plus d0 metal no longer describes the electron distribution.

The six electrons of the imide fill three bonding orbitals, one for each pairing in (2), and leave three antibonding orbitals empty. With $n_b$ bonding and $n_a$ antibonding electrons, the formal order is

$$
N_{\rm formal}=\frac{n_b-n_a}{2}=\frac{6-0}{2}=3. \tag{12}
$$

This number counts pairs. The sum of the three indices (11) measures sharing and can be much smaller than three. A formal triple bond may therefore be strongly polar.

Added d electrons matter according to the orbital they enter. Electrons in $d_{xy}$ leave (12) unchanged. In a two-orbital $\pi$ pair, $n_*$ electrons in $\pi^*$ change the density element to $(2-n_*)\sin\theta\cos\theta$, so the index becomes $(1-n_*/2)^2I$. Two such electrons remove one $\pi$ bond from the count.

### Bending at nitrogen

Let the N–R bond turn by $\chi$ from the linear direction, in the $xz$ plane. If its nitrogen hybrid has $p$ fraction $f$, then

$$
h_R=\sqrt{1-f}\,s+\sqrt f(\cos\chi\,p_z+\sin\chi\,p_x). \tag{13}
$$

The in-plane lone pairs fill the space orthogonal to $h_R$. The weight of $p_x$ left in that space is

$$
w=1-|\langle p_x|h_R\rangle|^2=1-f\sin^2\chi . \tag{14}
$$

In the linear geometry $w=1$. For $f=2/3$ and $\chi=60^\circ$, an $sp^2$ nitrogen with an angle M–N–R of $120^\circ$, one finds $w=1-(2/3)(3/4)=1/2$. It vanishes for a right-angle bond made from a pure $p$ orbital. The squared in-plane $\pi$ coupling available to the lone pairs is thus reduced gradually, while $p_y$ is unaffected in this model.

Delocalization into the substituent acts similarly. If a $\pi$ donor orbital has weight $c_N^2$ on nitrogen and its part on R does not overlap the metal, its squared coupling is $c_N^2\beta^2$. A change in $E_D$ also alters $\delta$, so the net change in $I$ needs both quantities.

### Competition for the metal orbitals

A second imide brings three more pairs, but the metal has five d orbitals. Let all donors have energy $-\delta$ and all acceptors $+\delta$, relative to their mean, and collect the couplings in a matrix $V$. Its singular-value decomposition separates the problem into independent pairs with couplings $s_k$. By (8), their energies are

$$
E_k=\pm\sqrt{\delta^2+s_k^2}. \tag{15}
$$

Donor combinations with $s_k=0$ are nonbonding. The number of bonding pairs is therefore the rank of $V$. Relative to uncoupled donors, the one-electron energy changes by

$$
\Delta E=-2\sum_k\left(\sqrt{\delta^2+s_k^2}-\delta\right). \tag{16}
$$

Put one imide on $z$ and the other on $x$. Their $\sigma$ acceptors are $d_{z^2}$ and $d_{x^2}=-\tfrac12d_{z^2}+\tfrac{\sqrt3}{2}d_{x^2-y^2}$, where $d_{x^2}$ denotes the same orbital directed along $x$. Their $\pi$ acceptors are $d_{xz},d_{yz}$ and $d_{xz},d_{xy}$. Together these span five orbitals, so six donor pairs form at most five bonds, or 2.5 per imide. In the trans arrangement both ligands address the same three d orbitals, and the limit is 1.5 each. For $\pi$ bonding alone, four donor pairs meet three acceptors when cis and two when trans.

These are limits for a metal with d orbitals only. Metal $s$ and $p$ orbitals can add acceptors. In the trans case, for example, metal $p_z$ has the symmetry of the $\sigma$ combination that is odd under inversion through the metal, and metal $p_x,p_y$ have that of the odd $\pi$ combinations.

Take $|\beta_\sigma|=3.0$ eV, $|\beta_\pi|=2.0$ eV and $\delta=3.0$ eV. The squared singular values, in eV$^2$, are $18,8,8$ for trans and $13.5,4.5,8,4,4$ for cis. The values 13.5 and 4.5 follow from $9(1\pm\tfrac12)$, since the two $\sigma$ acceptors overlap by $-\tfrac12$. Equation (16) gives

$$
\begin{aligned}
\Delta E_{\rm trans}&=-2(2.196+1.123+1.123)=-8.88\ \text{eV},\\
\Delta E_{\rm cis}&=-2(1.743+0.674+1.123+0.606+0.606)\\
&=-9.50\ \text{eV}.
\end{aligned}
$$

Both sets of $s_k^2$ add to 34 eV$^2$. The function $\sqrt{\delta^2+x}-\delta$ is concave in $x=s^2$, so spreading this total over more acceptors lowers the energy. Two separate imides would give $2(-4.907)=-9.81$ eV; even the cis arrangement loses some stabilization by sharing. The index per imide falls from 1.115 for a single ligand to 1.010 for cis and 0.804 for trans.

In these models the drawing $\mathrm{M\equiv N}$ is best justified with:

1. three nitrogen donor pairs, with $\sigma^*$ and both $\pi^*$ orbitals empty;
2. a linear or nearly linear nitrogen;
3. nonzero $\sigma$ coupling and two nonzero $\pi$ couplings;
4. two $d\pi$ acceptors not taken up by other strong $\pi$ donors;
5. $\pi$ pairs that remain largely on nitrogen rather than being delocalized into R.

Linearity and a d0 count do not by themselves secure the fourth and fifth conditions.

### Extracting the pairs from a molecule

A molecule has many filled and empty orbitals, so $D$ and $A$ must be defined. Divide W(NH)F$_4$ into WF$_4$ and NH. In each fragment's basis, and for each symmetry, choose the required number of orbitals with the greatest weight in the occupied space of the molecule. Orthonormalize their joint span. The singular-value decomposition of its overlap with the occupied space gives paired orbitals satisfying $\langle D_j|\psi_k\rangle=\delta_{jk}\cos\theta_k$, where $\delta_{jk}$ is the Kronecker symbol. Hence

$$
\psi_k=\cos\theta_k D_k+\sin\theta_k A_k, \tag{17}
$$

with $A_k$ orthogonal to every filled fragment orbital. The partner $\bar\psi_k=-\sin\theta_kD_k+\cos\theta_kA_k$ is orthogonal to every occupied $\psi_j$: the overlap is zero for $j\ne k$, and for $j=k$ it is $-\sin\theta_k\cos\theta_k+\cos\theta_k\sin\theta_k=0$.

At a stationary Hartree–Fock solution, the Fock matrix has no element between occupied and empty orbitals. For one pair this means

$$
0=\langle\psi|F|\bar\psi\rangle
=\delta\sin2\theta+\beta\cos2\theta . \tag{18}
$$

This is the stationarity condition of (9). The angle can be found from the density, while $\delta$ and $\beta$ come from the Fock matrix. Equations (10) and (11) connect the two. The values depend on the partition, and this choice of fragments favours small donation.

### W(NH)F$_4$

The example uses density-fitted Hartree–Fock theory in the def2-SVP basis, with an effective core potential on tungsten. The geometry is chosen, not optimized: W–N 0.170 nm, W–F 0.185 nm, N–H 0.102 nm, and N–W–F $98^\circ$.

For each $\pi$ pair, $E_D=-10.49$ eV, $E_A=3.03$ eV and $|\beta|=7.58$ eV. Thus

$$
\begin{aligned}
\delta&=\frac{3.03+10.49}{2}=6.76\ \text{eV},\\
r&=\sqrt{6.76^2+7.58^2}=10.16\ \text{eV},\\
I_\pi&=\frac{7.58^2}{10.16^2}=0.56,\qquad
q_\pi=1-\frac{6.76}{10.16}=0.33 .
\end{aligned}
$$

The density gives $I_\pi=0.557$ and $q_\pi=0.335$ electron. Equation (18) guarantees this agreement at self-consistency, so it checks the calculation and not the choice of fragments. The acceptor is 92% tungsten d by Mulliken population.

For the $\sigma$ pair, $\delta=35.79$ eV and $|\beta|=26.66$ eV, so $r=44.63$ eV, $q_\sigma=0.198$ electron and $I_\sigma=0.357$. Its acceptor energy, 58.68 eV, is strikingly high. This is an expectation value for an orbital constrained to be orthogonal to all filled fragment orbitals, not an observable d level. The pair levels from (8) are likewise not excitation energies.

In each symmetry one pair dominates: the next largest transfer is 0.002 electron for $\sigma$ and 0.001 for $\pi$. This supports the three-pair description. The total donation in the three pairs is $0.198+2(0.335)=0.87$ electron, and the indices add to 1.47. In this partition the bond is formally triple but polar. The sizes are neither converged nor unique. With def2-TZVP on W, N and H the donation falls to 0.66 electron and the index sum to 1.17. In def2-SVP, Mulliken and Löwdin populations give a net transfer from NH$^{2-}$ of 1.76 and 2.07 electrons, which leaves NH nearly neutral. The pattern of one $\sigma$ and two $\pi$ pairs holds in both bases; the degree of polarity depends on the partition.

A second measure is the Mayer index,

$$
B=\sum_{\mu\in{\rm W}}\sum_{\nu\in{\rm N}}(PS)_{\mu\nu}(PS)_{\nu\mu}, \tag{19}
$$

where $P$ is the total density matrix and $S$ the overlap matrix. It gives 0.710 for $\sigma$ and 0.761 for each $\pi$ part, or 2.23 in all. It need not equal the pair sum, since the two measures divide the overlapping orbitals differently. Neither number replaces the formal count. With def2-TZVP on W, N and H the total becomes 2.18 and each $\pi$ part 0.73.

The lowest empty orbital has the reflection symmetry of $d_{xy}$ and lies at 0.81 eV; the lowest $\pi^*$ orbital lies at 1.21 eV. In this frozen-orbital picture $d_{xy}$ is filled before $\pi^*$, but the separation is small enough that relaxation could matter. With def2-TZVP on W, N and H these levels lie at 0.96 and 1.35 eV. A further empty orbital without $d_{xy}$ or $d\pi$ character lies at 0.97 eV in def2-SVP and at 0.91 eV in the larger basis, so which orbital is lowest depends on the basis. Placing two electrons in one $\pi^*$ orbital, without relaxation, lowers that $\pi$ Mayer index from 0.761 to 0.219. It does not reach zero as in the two-orbital model because the lowest $\pi^*$ orbital has only 85% of its weight in the partner $\bar\psi_k$; two electrons placed in $\bar\psi_k$ itself bring this Mayer index to within 0.01 of zero. The residue is sensitive to the basis: it is 0.09 with def2-TZVP on W, N and H.

Bending W–N–H to $120^\circ$, with all bond lengths and the WF$_4$ part fixed, raises the energy by 0.40 eV (0.34 eV with def2-TZVP on W, N and H). The combined $\sigma$ and in-plane $\pi$ Mayer index falls from 1.471 to 1.356, while the out-of-plane part rises from 0.761 to 0.807. The small change in the combined index hides a redistribution: the contribution of nitrogen $p_x$ falls by nearly half, while that of $p_z$ rises. The hybrid (13) shows why. As the N–H bond turns towards $x$, it takes up more $p_x$ and leaves more $p_z$ to the lone pairs.

For octahedral [W(NH)$_2$F$_4$]$^{2-}$, with W–N fixed at 0.175 nm and W–F at 0.195 nm, cis lies 0.33 eV below trans. The Mayer index per W–N bond is 1.78 for cis and 1.64 for trans. With def2-TZVP on W, N and H the energy difference is 0.29 eV and the indices are 1.74 and 1.68, so the order is kept but the gap in the index is less than half as large. The order of cis and trans is that of the acceptor-sharing model in both quantities, but the sizes are not comparable: the energy difference also contains electrostatic and repulsive terms absent from (16). The isolated dianion is itself a model: in the cis calculation its highest filled level lies above zero, so the finite basis, not the ion alone, holds the electrons. In a crystal or solution the surroundings would stabilize the charge. The numbers therefore illustrate competition between ligands and do not describe a stable gas-phase ion.

### Relation to actual precursors

A typical tungsten nitride precursor is bis(tert-butylimido)bis(dimethylamido)tungsten(VI). It has two imides, alkyl substituents and amides that can also donate $\pi$ electrons. The assumption of an isolated imide therefore does not hold. The computed Mayer index falls from 2.23 for one imide to 1.78 for each of two cis imides, but part of this drop is not due to the second imide: [W(NH)F$_5$]$^-$ at the bond lengths of the dianion already gives 2.10. Its size should not be carried over to the actual precursor. The precursor is neutral and four-coordinate, whereas the model with two imides is a six-coordinate dianion.

At the fixed W(NH)F$_4$ geometry, the PBE0 functional gives a total Mayer index of 2.20, a change of $-0.035$ from Hartree–Fock. For a rough tungsten 5d spin–orbit constant of 0.4 eV, the mixing probability estimated with the $\pi$ pair gap of 20.3 eV is $(0.4/20.3)^2\simeq4\times10^{-4}$. That gap is not an excitation energy, and a smaller one gives more mixing; but even a gap of 4 eV would give only $10^{-2}$, so this effect is small for the closed-shell bond. Geometry relaxation, a converged basis and the surroundings of the molecule are not included. The remaining values are listed in the numerical output.

## Computed values

```
Gaussian example: a=100, b=120 nm^-2, R=0.170 nm
  overlap d_z2-s = 0.4079, d_z2-pz = -0.2525
  overlap d_xz-px = 0.3794, d_yz-py = 0.3794
In-plane pi weight, p fraction 2/3, bend 60 deg = 0.500
d-only model: beta_sigma=3.0, beta_pi=2.0, delta=3.0 eV
  one imide: bonding pairs=3, limit per imide=3.0
    energy=-4.907 eV, index per imide=1.115
  two cis: bonding pairs=5, limit per imide=2.5
    energy=-9.504 eV, index per imide=1.010
  two trans: bonding pairs=3, limit per imide=1.5
    energy=-8.885 eV, index per imide=0.804
  independent pi acceptors: cis=3, trans=2
W(NH)F4: W-N=0.170, W-F=0.185, N-H=0.102 nm
  N-W-F angle=98 deg; basis functions=107
  RHF Mayer: sigma=0.710, pi_x=0.761, pi_y=0.761
  RHF Mayer total W-N = 2.232
  sigma: E_D=-12.90, E_A=58.68 eV; NH part=1.00, W d part=0.87
    delta=35.79, |beta|=26.66 eV; levels -21.74, 67.52 eV
    donated=0.198 e (next 0.002 e), index=0.357
    filled weight: bond=1.0000, anti=0.0000
  pi_x: E_D=-10.49, E_A=3.03 eV; NH part=1.00, W d part=0.92
    delta=6.76, |beta|=7.58 eV; levels -13.89, 6.43 eV
    donated=0.335 e (next 0.001 e), index=0.557
    filled weight: bond=1.0000, anti=0.0000
  pi_y: E_D=-10.49, E_A=3.03 eV; NH part=1.00, W d part=0.92
    delta=6.76, |beta|=7.58 eV; levels -13.89, 6.43 eV
    donated=0.335 e (next 0.001 e), index=0.557
    filled weight: bond=1.0000, anti=0.0000
  sum of three pair indices = 1.471
  lowest empty level=0.81, pi*=1.21 eV
  pi_x Mayer with two frozen-orbital pi* electrons=0.219
Bend W-N-H from 180 to 120 deg: energy rise=0.401 eV
  Mayer sigma+in-plane pi: 1.471 -> 1.356
  Mayer out-of-plane part: 0.761 -> 0.807
[W(NH)2F4]2-: W-N=0.175, W-F=0.195 nm
  E(trans)-E(cis) = 0.326 eV
  Mayer per W-N: cis=1.779, trans=1.639
PBE0 Mayer: sigma=0.737, pi_x=0.730, total=2.196
  total change from RHF = -0.035
Rough spin-orbit constant = 0.4 eV, pi pair gap = 20.32 eV
  mixing estimate (constant/gap)^2 = 3.9e-04
```
